**Program: wavenumber from coincident levels of 8-layer and 13-layer films**

The result under test is $k=0.8\,\pi/d$ for two films with layer spacing $d$ whose quantum-well states share one energy and have node numbers differing by 4. Here $k$ is the Bloch wavenumber normal to the film, and $\phi$ is the sum of the two interface reflection phases. The program tunes a substrate barrier until the finite-difference levels of the two films agree, then reads $k$ from a separate plane-wave band calculation. It asserts that $k$ lies within $10^{-4}\,\pi/d$ of the result, for a step-like and for an image-type vacuum barrier, and that the deviation shrinks about fourfold when the grid step is halved. It also asserts the node difference, the total phase $-0.8\,\pi$ found by wave matching, the return of the level at 3, 8, 13 and 18 layers, and its absence at 9 to 12 layers. A further assertion compares the first-order correction for unequal energies with the band calculation. The output shows $k=0.799984\,\pi/d$ at 3.793 eV for both vacuum barriers. It also lists the errors of $k$ that arise when the level of the thicker film is misread, or is shifted by strain at fixed potentials or by a higher vacuum level, and the wrong values of $k$ that follow from miscounting.

## Numerical check

```python
"""
Result under test: if films of 8 and 13 layers (spacing d) have quantum-well
states at the same energy with node numbers differing by 4, then the normal
Bloch wavenumber is k = 0.8 pi/d, whatever the interface phases are.
Symbols: q = k d/pi; E = energy above the mean inner potential (eV);
V_sub, V_vac = barrier heights of substrate and vacuum (eV);
phi = sum of the two reflection phases; n = number of nodes.
Film levels: finite differences. Wavenumber: plane-wave bands of the crystal.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
D = 0.25                                           # layer spacing, nm
AMP = 1.0                                          # lattice cosine amplitude, eV
V_VAC = 9.0                                        # vacuum level, eV
PAD = 12                                           # outer regions, in layers
IMAGE = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9   # image constant, eV nm
IMAGE_START = 6.0                                  # image barrier at film edge, eV


def film_matrix(layers, v_sub, v_vac=V_VAC, image=False, d=D, pts=120):
    h = d / pts
    z = (np.arange((layers + 2 * PAD) * pts) + 0.5) * h - PAD * d
    thickness = layers * d
    v = AMP * np.cos(2 * np.pi * z / d)
    v[z < 0] = v_sub
    out = z > thickness
    if image:
        z0 = IMAGE / (v_vac - IMAGE_START)
        v[out] = v_vac - IMAGE / (z[out] - thickness + z0)
    else:
        v[out] = v_vac
    t = KIN / h**2
    return v + 2 * t, -t * np.ones(len(z) - 1)


def level(layers, index, v_sub, **kw):
    diag, off = film_matrix(layers, v_sub, **kw)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                            select_range=(index, index))[0]


def count_nodes(layers, index, v_sub):
    diag, off = film_matrix(layers, v_sub)
    _, vec = eigh_tridiagonal(diag, off, select='i',
                              select_range=(index, index))
    psi = vec[:, 0]
    psi = psi[np.abs(psi) > 1e-5 * np.abs(psi).max()]
    return int(np.sum(psi[1:] * psi[:-1] < 0))


def nearest_level(layers, energy, v_sub):
    diag, off = film_matrix(layers, v_sub)
    ev = eigh_tridiagonal(diag, off, eigvals_only=True, select='v',
                          select_range=(energy - 1.5, energy + 1.5))
    return ev[np.argmin(np.abs(ev - energy))]


def bloch(q):
    """Lowest band energy, edge value and edge slope of the Bloch wave."""
    waves = (q + 2 * np.arange(-5, 6)) * np.pi / D
    ham = np.diag(KIN * waves**2)
    ham += AMP / 2 * (np.eye(11, k=1) + np.eye(11, k=-1))
    ev, vec = np.linalg.eigh(ham)
    c = vec[:, 0]
    return ev[0], c.sum(), (c * waves).sum()


def q_of_energy(energy):
    return brentq(lambda q: bloch(q)[0] - energy, 0.3, 0.98, xtol=1e-13)


def phases(energy, v_sub):
    """Reflection phases of substrate and vacuum steps for Bloch waves."""
    _, value, slope = bloch(q_of_energy(energy))
    result = []
    for barrier in (v_sub, V_VAC):
        kappa = np.sqrt((barrier - energy) / KIN)
        r = (slope - 1j * kappa * value) / (slope + 1j * kappa * value)
        result.append(np.angle(r))
    return result


def coincidence(**kw):
    """Tune the substrate barrier until the two film levels agree."""
    def gap(v):
        return level(8, 6, v, **kw) - level(13, 10, v, **kw)
    v_sub = brentq(gap, 4.3, 20.0, xtol=1e-10)
    return v_sub, level(8, 6, v_sub, **kw)


# Coincident levels, then the wavenumber from the separate band calculation
v_sub, e_c = coincidence()
q_c = q_of_energy(e_c)
v_coarse, e_coarse = coincidence(pts=60)
q_coarse = q_of_energy(e_coarse)
assert abs(q_c - 0.8) < 1e-4
assert 3.5 < (q_coarse - 0.8) / (q_c - 0.8) < 4.5   # pure grid error, order h^2

# Another vacuum barrier gives other phases but the same wavenumber
v_image, e_image = coincidence(image=True)
q_image = q_of_energy(e_image)
assert abs(q_image - 0.8) < 1e-4
assert abs(v_image - v_sub) > 0.1

# Node numbers
nodes = {N: count_nodes(N, i, v_sub) for N, i in ((8, 6), (13, 10))}
assert nodes[13] - nodes[8] == 4

# Reflection phases from wave matching: their sum and the round-trip condition
phi_s, phi_v = phases(e_c, v_sub)
phi = phi_s + phi_v
assert abs(phi + 0.8 * np.pi) < 5e-3
trip = {N: (2 * np.pi * q_c * N + phi) / (2 * np.pi) for N in (8, 13)}
for N in (8, 13):
    assert abs(trip[N] - nodes[N]) < 2e-3

# Recurrence every five layers, and at no whole number of layers between
offsets = {N: nearest_level(N, e_c, v_sub) - e_c
           for N in (3, 8, 9, 10, 11, 12, 13, 18)}
for N, off in offsets.items():
    if N % 5 == 3:
        assert abs(off) < 1e-5
    else:
        assert abs(off) > 0.05


# Unequal energies: first-order correction against the true wavenumber
def sensitivity(energy, barrier):
    s = 1e-3
    dq = (q_of_energy(energy + s) - q_of_energy(energy - s)) / (2 * s)
    dphi = (sum(phases(energy + s, barrier))
            - sum(phases(energy - s, barrier))) / (2 * s)
    return (13 * dq + dphi / (2 * np.pi)) / 5, dq, dphi


v_off = v_sub + 1.0
e8, e13 = level(8, 6, v_off), level(13, 10, v_off)
delta = e13 - e8
q_true = q_of_energy(e8)
q_first = 0.8 - delta * sensitivity(e8, v_off)[0]
assert abs(q_true - 0.8) > 1e-3
assert abs(q_first - q_true) < 0.05 * abs(q_true - 0.8)

# Sizes of neglected effects, as errors of q
sens, dq_de, dphi_de = sensitivity(e_c, v_sub)
misread = 0.05                                     # eV
coupling, temperature = 0.2, 300.0                 # electron-phonon, K
width = 2 * np.pi * coupling * sc.k * temperature / sc.e
strain = 0.005
shift_strain = level(13, 10, v_sub, d=D * (1 + strain)) - e_c
vac_step = 0.1                                     # eV
shift_vac = level(13, 10, v_sub, v_vac=V_VAC + vac_step) - e_c
depth_sub = 0.5 / np.sqrt((v_sub - e_c) / KIN)
depth_vac = 0.5 / np.sqrt((V_VAC - e_c) / KIN)

print(f"layer spacing d = {D:.3f} nm; 8 layers = {8*D:.2f} nm, 13 layers = {13*D:.2f} nm")
print(f"lattice cosine amplitude = {AMP:.2f} eV; vacuum level = {V_VAC:.2f} eV")
print(f"tuned substrate barrier = {v_sub:.3f} eV")
print(f"common level energy = {e_c:.4f} eV above mean inner potential")
print(f"top of the lowest band (q = 1) = {bloch(1.0)[0]:.3f} eV")
print(f"nodes: 8 layers {nodes[8]}, 13 layers {nodes[13]}")
print(f"k from band calculation = {q_c:.6f} pi/d = {q_c*np.pi/D:.3f} 1/nm")
print(f"envelope wavenumber pi/d - k = {1-q_c:.5f} pi/d")
print(f"same k on grid of double step = {q_coarse:.6f} pi/d")
print(f"shift on halving the step: k {q_c-q_coarse:.1e} pi/d, E {e_c-e_coarse:.1e} eV")
print(f"image barrier: starts at {IMAGE_START:.1f} eV, substrate barrier {v_image:.3f} eV")
print(f"image barrier: level {e_image:.4f} eV, k = {q_image:.6f} pi/d")
print(f"substrate phase = {phi_s/np.pi:.4f} pi, vacuum phase = {phi_v/np.pi:.4f} pi")
print(f"total phase = {phi/np.pi:.4f} pi")
print(f"round trip/(2 pi): 8 layers {trip[8]:.4f}, 13 layers {trip[13]:.4f}")
for N, off in offsets.items():
    print(f"N = {N:2d}: nearest level minus common energy = {off:+.4f} eV")
for N in (8, 13):
    print(f"one-film guess, N = {N}: zero phase {nodes[N]/N:.3f} pi/d, "
          f"hard walls {(nodes[N]+1)/N:.3f} pi/d")
print(f"detuned case: substrate barrier = {v_off:.3f} eV")
print(f"detuned levels: E8 = {e8:.4f} eV, E13 = {e13:.4f} eV, delta = {delta:.4f} eV")
print(f"detuned k(E8): true {q_true:.5f} pi/d, first order {q_first:.5f} pi/d")
print(f"slope dk/dE = {dq_de:.4f} (pi/d)/eV; dphi/dE = {dphi_de:.4f} rad/eV")
print(f"error of k per energy misreading of thicker film = {sens:.4f} (pi/d)/eV")
print(f"thicker film misread by {misread:.2f} eV: error of k = {sens*misread:.4f} pi/d")
print(f"thermal width at {temperature:.0f} K, coupling {coupling:.1f}: {width:.4f} eV")
print(f"thicker film misread by that full width: error of k = {sens*width:.4f} pi/d")
print(f"13-layer film strained by {100*strain:.1f} %: level shift {shift_strain:.4f} eV")
print(f"strain difference at fixed potentials: size of error of k = {abs(sens*shift_strain):.4f} pi/d")
print(f"vacuum level of 13 layers up {vac_step:.1f} eV: level shift {shift_vac:.5f} eV")
print(f"vacuum-level difference: size of error of k = {abs(sens*shift_vac):.5f} pi/d")
print(f"density decay length: substrate {depth_sub:.3f} nm, vacuum {depth_vac:.3f} nm")
print(f"miscounts: 3 nodes in 5 layers {3/5:.3f} pi/d, 4 nodes in 6 layers {4/6:.3f} pi/d")
print("finished without a failed check")
```

It prints:

```
layer spacing d = 0.250 nm; 8 layers = 2.00 nm, 13 layers = 3.25 nm
lattice cosine amplitude = 1.00 eV; vacuum level = 9.00 eV
tuned substrate barrier = 5.669 eV
common level energy = 3.7933 eV above mean inner potential
top of the lowest band (q = 1) = 5.511 eV
nodes: 8 layers 6, 13 layers 10
k from band calculation = 0.799984 pi/d = 10.053 1/nm
envelope wavenumber pi/d - k = 0.20002 pi/d
same k on grid of double step = 0.799936 pi/d
shift on halving the step: k 4.8e-05 pi/d, E 4.5e-04 eV
image barrier: starts at 6.0 eV, substrate barrier 7.201 eV
image barrier: level 3.7933 eV, k = 0.799984 pi/d
substrate phase = -0.3237 pi, vacuum phase = -0.4764 pi
total phase = -0.8001 pi
round trip/(2 pi): 8 layers 5.9998, 13 layers 9.9998
N =  3: nearest level minus common energy = -0.0000 eV
N =  8: nearest level minus common energy = +0.0000 eV
N =  9: nearest level minus common energy = +0.1862 eV
N = 10: nearest level minus common energy = +0.3407 eV
N = 11: nearest level minus common energy = -0.3048 eV
N = 12: nearest level minus common energy = -0.1419 eV
N = 13: nearest level minus common energy = +0.0000 eV
N = 18: nearest level minus common energy = +0.0000 eV
one-film guess, N = 8: zero phase 0.750 pi/d, hard walls 0.875 pi/d
one-film guess, N = 13: zero phase 0.769 pi/d, hard walls 0.846 pi/d
detuned case: substrate barrier = 6.669 eV
detuned levels: E8 = 3.8247 eV, E13 = 3.8135 eV, delta = -0.0112 eV
detuned k(E8): true 0.80333 pi/d, first order 0.80335 pi/d
slope dk/dE = 0.1066 (pi/d)/eV; dphi/dE = 0.7625 rad/eV
error of k per energy misreading of thicker film = 0.3015 (pi/d)/eV
thicker film misread by 0.05 eV: error of k = 0.0151 pi/d
thermal width at 300 K, coupling 0.2: 0.0325 eV
thicker film misread by that full width: error of k = 0.0098 pi/d
13-layer film strained by 0.5 %: level shift -0.0369 eV
strain difference at fixed potentials: size of error of k = 0.0111 pi/d
vacuum level of 13 layers up 0.1 eV: level shift 0.00100 eV
vacuum-level difference: size of error of k = 0.00030 pi/d
density decay length: substrate 0.071 nm, vacuum 0.043 nm
miscounts: 3 nodes in 5 layers 0.600 pi/d, 4 nodes in 6 layers 0.667 pi/d
finished without a failed check
```
